# Copper Depletion and Void Incubation in Aluminium-Copper Lines: verification in Python

```python
# Result under test: incubation time of an Al(Cu) line
#   t = L_c / v = 2 Omega dS k T / (Z_a Z_c e^2 rho^2 D_c j^2)
# L_c: Blech length of the copper-free segment; v: copper drift speed;
# Omega: atomic volume; dS: stress rise needed for a void; j: current density;
# Z_a, Z_c: effective-charge magnitudes of Al and Cu; rho: resistivity;
# D_c, D_a: effective diffusivities of Cu and Al; kappa: stress diffusivity.
# SI units are used internally. Material parameters are rough, rounded inputs.
import numpy as np
from scipy.constants import e, k
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu
from scipy.special import erfc, erfcx

T = 523.15
rho = 5.0e-8
omega = 1.66e-29
stress_rise = 200e6
Z_a, Z_c = 4.0, 7.0
D_c, D_a = 1.0e-15, 2.0e-15
bulk_modulus = 50e9
activation = 0.8 * e
theta = 0.10
j_ref = 1.0e10
hour = 3600.0
um = 1e-6
kappa = D_a * bulk_modulus * omega / (k * T)


def drift_speed(j):
    return D_c * Z_c * e * rho * j / (k * T)


def blech_length(j):
    return 2 * omega * stress_rise / (Z_a * e * rho * j)


def sharp_time(j):
    return (2 * omega * stress_rise * k * T
            / (Z_a * Z_c * e**2 * rho**2 * D_c * j**2))


def stress_time(j, kap, cells=40):
    """Time to nucleation from the stress equation on a growing segment."""
    v = drift_speed(j)
    g = Z_a * e * rho * j / (omega * stress_rise)
    h = 1.0 / cells
    faces = np.arange(1, cells) * h

    def rate(t, y):
        s = v * t
        flux = np.zeros(cells + 1)
        flux[1:-1] = (kap * (np.diff(y) / (s * h) + g)
                      + v * faces * (y[1:] + y[:-1]) / 2)
        return np.diff(flux) / (s * h) - v * y / s

    def nucleation(t, y):
        return y[0] + g * v * t * h / 2 - 1.0

    nucleation.terminal = True
    nucleation.direction = 1
    start = 0.1 * um / v
    stop = 4 * blech_length(j) / v
    sol = solve_ivp(rate, (start, stop), np.zeros(cells), method="BDF",
                    events=nucleation, rtol=1e-7, atol=1e-9)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def copper_run(j, length, cells, dt, t_max):
    """Finite-volume copper transport; returns threshold time and last value."""
    v = drift_speed(j)
    dx = length / cells
    a = v / 2 + D_c / dx
    b = v / 2 - D_c / dx
    main = np.zeros(cells)
    main[:-1] -= a / dx
    main[1:] += b / dx
    matrix = diags([np.full(cells - 1, a / dx), main,
                    np.full(cells - 1, -b / dx)], [-1, 0, 1], format="csc")
    one = identity(cells, format="csc")
    solver = splu((one - dt / 2 * matrix).tocsc())
    forward = (one + dt / 2 * matrix).tocsr()
    place = blech_length(j) / dx - 0.5
    i = int(place)
    w = place - i
    u = np.ones(cells)
    old = 1.0
    for n in range(1, int(t_max / dt) + 1):
        u = solver.solve(forward @ u)
        new = (1 - w) * u[i] + w * u[i + 1]
        if new <= theta:
            return dt * (n - 1 + (old - theta) / (old - new)), new
        old = new
    return np.inf, old


def copper_closed(x, t, v, D):
    """Copper fraction in a semi-infinite line with a blocked cathode."""
    root = 2 * np.sqrt(D * t)
    bell = np.exp(-((x - v * t) / root)**2)
    return (0.5 * erfc((v * t - x) / root)
            - np.sqrt(v**2 * t / (np.pi * D)) * bell
            + 0.5 * (1 + v * x / D + v**2 * t / D) * bell
            * erfcx((x + v * t) / root))


def delay_factor(peclet, level):
    return brentq(lambda t: copper_closed(1.0, t, 1.0, 1 / peclet) - level,
                  1e-3, 200.0)


v_ref = drift_speed(j_ref)
L_ref = blech_length(j_ref)
t_ref = sharp_time(j_ref)
peclet = v_ref * L_ref / D_c

# Stress equation: fast limit, first correction, and exponent when slow
t_fast = stress_time(j_ref, kappa)
assert abs(t_fast / t_ref - 1) < 3e-3
kap_mid = kappa / 10
t_mid = stress_time(j_ref, kap_mid)
lag_mid = v_ref * L_ref / (6 * kap_mid)
assert abs(t_mid / t_ref - 1 - lag_mid) < 1e-3
currents = np.array([0.5, 1.0, 2.0]) * j_ref
slow = np.array([stress_time(j, kappa / 100) for j in currents])
n_stress = -np.polyfit(np.log(currents), np.log(slow), 1)[0]
assert slow[1] / t_ref > 1.05
assert abs(n_stress - 2) < 5e-3

# Copper diffusion: same physical grid and time step at every current
factor = delay_factor(peclet, theta)
diffuse = np.array([copper_run(j, 600 * um, 1200, 700.0, 2e7)[0]
                    for j in currents])
assert np.all(np.isfinite(diffuse))
for j, t_num in zip(currents, diffuse):
    assert abs(t_num / (factor * sharp_time(j)) - 1) < 5e-3
n_copper = -np.polyfit(np.log(currents), np.log(diffuse), 1)[0]
assert abs(n_copper - 2) < 5e-3
sharp_limit = delay_factor(200.0, 0.5)
assert abs(sharp_limit - 1) < 0.01


# Finite line: steady copper level at the Blech length
def steady_level(length):
    X = v_ref * length / D_c
    return X * np.exp(peclet) / np.expm1(X)


L_min = brentq(lambda L: steady_level(L) - theta, L_ref, 50 * L_ref)
short_time, short_level = copper_run(j_ref, 0.95 * L_min, 200, 2000.0, 1e7)
long_time, _ = copper_run(j_ref, 1.05 * L_min, 200, 2000.0, 1e7)
assert np.isinf(short_time) and np.isfinite(long_time)
assert abs(short_level / steady_level(0.95 * L_min) - 1) < 5e-3

# Joule heating: one-dimensional heat flow through the oxide below the line
metal_thick, oxide_thick, oxide_conductivity = 0.5 * um, 1.0 * um, 1.2


def heating(j):
    return j**2 * rho * metal_thick * oxide_thick / oxide_conductivity


def heated_time(j):
    hot = T + heating(j)
    D_hot = D_c * np.exp(-activation / k * (1 / hot - 1 / T))
    speed = D_hot * Z_c * e * rho * j / (k * hot)
    return blech_length(j) / speed


def heated_exponent(j):
    hot = T + heating(j)
    return 2 + 2 * heating(j) * (activation / (k * hot**2) - 1 / hot)


for j in (j_ref, 3 * j_ref):
    d = 1e-4
    slope = -(np.log(heated_time(j * np.exp(d)))
              - np.log(heated_time(j * np.exp(-d)))) / (2 * d)
    assert abs(slope - heated_exponent(j)) < 1e-5

# Precipitates: only the dissolved part, capped at solubility, can drift
soluble = 0.4
dx = 0.1 * um
cells = int(2 * L_ref / dx)
total = np.ones(cells)
dt = 0.5 * dx / v_ref
probe = int(L_ref / dx)
steps = 0
while total[probe] > 0.5 and steps < 20000:
    flux = v_ref * np.minimum(total, soluble)
    total -= dt / dx * np.diff(np.concatenate(([0.0], flux)))
    steps += 1
precipitate_delay = steps * dt / t_ref
assert abs(precipitate_delay * soluble - 1) < 0.03

print("INPUTS (rough, rounded)")
print(f"temperature: {T:.2f} K")
print(f"resistivity: {rho*1e8:.2f} microohm cm")
print(f"atomic volume: {omega*1e27:.4f} nm^3")
print(f"stress rise for a void: {stress_rise/1e6:.0f} MPa")
print(f"effective charge magnitudes Al, Cu: {Z_a:.1f}, {Z_c:.1f}")
print(f"effective diffusivities Cu, Al: {D_c:.1e}, {D_a:.1e} m^2/s")
print(f"effective modulus: {bulk_modulus/1e9:.0f} GPa")
print(f"activation energy: {activation/e:.2f} eV")
print("SHARP COPPER FRONT")
print(f"thermal energy kT: {k*T/e:.5f} eV")
print(f"Blech product: {j_ref*L_ref/100:.0f} A/cm")
for j, t_num in zip(currents, diffuse):
    print(f"j = {j/1e10:.1f} MA/cm^2: Blech length {blech_length(j)/um:.2f} um")
    print(f"  copper speed: {drift_speed(j)*hour/um:.4f} um/h")
    print(f"  sharp-front time: {sharp_time(j)/hour:.2f} h")
    print(f"  time with copper diffusion: {t_num/hour:.1f} h")
print(f"reference sharp-front time: {t_ref/hour/24:.2f} days")
print("COPPER DIFFUSION")
print(f"drift-to-diffusion number P: {peclet:.3f}")
print(f"copper threshold theta: {theta:.2f}")
for level in (0.5, theta, 0.01):
    print(f"time factor F at theta {level:.2f}: {delay_factor(peclet, level):.3f}")
print(f"F at P = 200, theta = 0.50: {sharp_limit:.4f}")
print(f"fitted current exponent: {n_copper:.4f}")
print(f"minimum line length at 1 MA/cm^2: {L_min/um:.1f} um")
print(f"copper fraction at L_c, line 5% shorter: {short_level:.4f}")
print(f"threshold time, line 5% longer: {long_time/hour:.1f} h")
print("ALUMINIUM STRESS LAG")
print(f"stress diffusivity: {kappa:.3e} m^2/s")
print(f"predicted relative delay: {100*v_ref*L_ref/(6*kappa):.3f} %")
print(f"simulated relative delay: {100*(t_fast/t_ref-1):.3f} %")
print(f"delay with 100 times slower relaxation: {100*(slow[1]/t_ref-1):.2f} %")
print(f"current exponent in that slow case: {n_stress:.4f}")
print("JOULE HEATING AND PRECIPITATES")
print(f"metal, oxide thickness: {metal_thick/um:.1f}, {oxide_thick/um:.1f} um")
print(f"oxide thermal conductivity: {oxide_conductivity:.1f} W/(m K)")
for j in (j_ref, 3 * j_ref):
    print(f"j = {j/1e10:.0f} MA/cm^2: heating {heating(j):.2f} K, "
          f"local exponent {heated_exponent(j):.3f}")
print(f"dissolved copper fraction: {soluble:.2f}")
print(f"simulated precipitate delay factor: {precipitate_delay:.3f}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough, rounded)
temperature: 523.15 K
resistivity: 5.00 microohm cm
atomic volume: 0.0166 nm^3
stress rise for a void: 200 MPa
effective charge magnitudes Al, Cu: 4.0, 7.0
effective diffusivities Cu, Al: 1.0e-15, 2.0e-15 m^2/s
effective modulus: 50 GPa
activation energy: 0.80 eV
SHARP COPPER FRONT
thermal energy kT: 0.04508 eV
Blech product: 2072 A/cm
j = 0.5 MA/cm^2: Blech length 41.44 um
  copper speed: 0.1397 um/h
  sharp-front time: 296.56 h
  time with copper diffusion: 1039.4 h
j = 1.0 MA/cm^2: Blech length 20.72 um
  copper speed: 0.2795 um/h
  sharp-front time: 74.14 h
  time with copper diffusion: 259.9 h
j = 2.0 MA/cm^2: Blech length 10.36 um
  copper speed: 0.5590 um/h
  sharp-front time: 18.54 h
  time with copper diffusion: 65.0 h
reference sharp-front time: 3.09 days
COPPER DIFFUSION
drift-to-diffusion number P: 1.609
copper threshold theta: 0.10
time factor F at theta 0.50: 1.130
time factor F at theta 0.10: 3.505
time factor F at theta 0.01: 7.562
F at P = 200, theta = 0.50: 1.0000
fitted current exponent: 2.0000
minimum line length at 1 MA/cm^2: 72.7 um
copper fraction at L_c, line 5% shorter: 0.1261
threshold time, line 5% longer: 342.6 h
ALUMINIUM STRESS LAG
stress diffusivity: 2.298e-13 m^2/s
predicted relative delay: 0.117 %
simulated relative delay: 0.117 %
delay with 100 times slower relaxation: 11.70 %
current exponent in that slow case: 2.0000
JOULE HEATING AND PRECIPITATES
metal, oxide thickness: 0.5, 1.0 um
oxide thermal conductivity: 1.2 W/(m K)
j = 1 MA/cm^2: heating 2.08 K, local exponent 2.132
j = 3 MA/cm^2: heating 18.75 K, local exponent 3.116
dissolved copper fraction: 0.40
simulated precipitate delay factor: 2.505
finished without a failed check
```
